# Repulsion range of an ionic diatomic halide from bond length and stiffness

An ionic pair potential for a metal halide molecule can be adjusted to give the right bond length and still describe the wrong molecule. The bond length fixes one combination of the strength and the range of the short-range repulsion, and a whole family of pairs satisfies it. If the range is guessed and the strength is then adjusted, the ions sit at the correct distance in a well that is too stiff or too soft, and the vibrational frequency comes out wrong. The harmonic force constant supplies the missing condition.

Treat the molecule as two ions with charges $+z$ and $-z$ at distance $r$. Their energy, measured from the two ions at infinite separation, is taken to be

$$V(r)=-\frac{C}{r}+A\,e^{-r/\rho},\qquad A>0,\quad \rho>0. \tag{1}$$

The first term is the Coulomb attraction. In atomic units $C=z^2$, so $C=1$ for singly charged ions; in the units used for numbers below, $C=14.40\,z^2$ eV Å. The second term stands for the repulsion of overlapping electron clouds, with amplitude $A$ and range $\rho$, the distance over which it falls by a factor $e$. Polarization, dispersion and covalent bonding are left out for now.

The data are the equilibrium distance $r_e$, where $V$ has its minimum, and the harmonic force constant $k=V''(r_e)>0$. Differentiating (1) twice gives

$$V'(r)=\frac{C}{r^2}-\frac{A}{\rho}e^{-r/\rho},\qquad V''(r)=-\frac{2C}{r^3}+\frac{A}{\rho^2}e^{-r/\rho}. \tag{2}$$

At the minimum the first derivative vanishes, so the repulsive force equals the attractive one:

$$\frac{A}{\rho}e^{-r_e/\rho}=\frac{C}{r_e^2}. \tag{3}$$

The repulsive part of the curvature is this same force divided once more by $\rho$. Inserting (3) in the second derivative therefore removes $A$:

$$k=\frac{C}{\rho r_e^2}-\frac{2C}{r_e^3}. \tag{4}$$

The attraction contributes negative curvature, because it weakens as the ions move apart, and the repulsion must outweigh it. Moving the Coulomb term to the left and multiplying by $r_e^3/C$ gives $\kappa+2=r_e/\rho$, with a dimensionless stiffness $\kappa$. Hence

$$\boxed{\rho=\frac{r_e}{2+\kappa},\qquad \kappa=\frac{k r_e^3}{C}} \tag{5}$$

and, from (3),

$$A=\frac{C\rho}{r_e^2}\,e^{r_e/\rho}. \tag{6}$$

Since the right side of (4) falls steadily as $\rho$ grows, there is one solution for each positive pair $(r_e,k)$. Both $\rho$ and $A$ are positive, and $\rho<r_e/2$. For a very soft bond, $\kappa\to0$, the range approaches $r_e/2$. For a very stiff one, $\kappa\gg2$, it approaches $C/(k r_e^2)$, the Coulomb force divided by the force constant: the attraction then hardly changes over the distance in which the repulsion dies away.

The condition $\rho<r_e/2$ also settles which stationary point has been found. With $B=C\rho/A$, the slope can be written

$$V'(r)=\frac{A}{\rho r^2}\left(B-r^2e^{-r/\rho}\right). \tag{7}$$

The function $r^2e^{-r/\rho}$ rises from zero to a maximum $4\rho^2e^{-2}$ at $r=2\rho$ and then decays. The bracket has two zeros if $B<4\rho^2e^{-2}$, that is, if

$$A>\frac{Ce^2}{4\rho}. \tag{8}$$

Below this amplitude there is no well. Above it, the slope is positive inside the first zero, negative between the two, and positive beyond the second. The outer point, at $r>2\rho$, is thus the minimum, and the inner one is a maximum. To locate the latter, take the square root of $r^2e^{-r/\rho}=B$ and set $y=-r/(2\rho)$, which gives $ye^y=-\sqrt B/(2\rho)$. The Lambert function $W$ solves $We^W=x$, and its principal branch $W_0$ gives the root with $-1<y<0$:

$$r_{\rm top}=-2\rho\,W_0\!\left(-\frac{\sqrt{C\rho/A}}{2\rho}\right). \tag{9}$$

Inside $r_{\rm top}$ the finite exponential loses to the divergent attraction and the energy falls without limit. That collapse is a defect of (1).

The depth of the well follows from (3), which makes the repulsion energy at the minimum equal to $\rho C/r_e^2$. The energy needed to separate the molecule into ions, without zero-point energy, is

$$D=-V(r_e)=\frac{C}{r_e}\left(1-\frac{\rho}{r_e}\right). \tag{10}$$

For numbers, take $r_e=2.4$ Å, $k=6.8$ eV/Å$^2$ and $z=1$. These are rough values in the regime of gaseous sodium chloride, a salt used as an additive in the vapour growth of layered sulphides. The stiffness and the range are

$$\kappa=\frac{6.8\times2.4^3}{14.40}=6.53,\qquad \rho=\frac{2.4}{8.53}=0.281\ \text{Å},$$

or 0.532 bohr. The range is about 12% of the bond length. Equation (6) gives $A=3556$ eV, a large number because it is the exponential extrapolated to zero distance; at the minimum the repulsion is 0.704 eV, against a Coulomb energy of $-6.000$ eV. Their sum gives $D=5.30$ eV.

The amplitude and the range must be kept as a pair. The repulsion contains $e^{-r_e/\rho}$ with $r_e/\rho=8.53$, so rounding $\rho$ from 0.2814 to 0.28 Å at fixed $A$ lowers the repulsion at $r_e$ by about 4%. If $\rho$ is rounded, $A$ should be recalculated from (6).

The inner maximum lies at 0.036 Å, 2735 eV above the minimum. It does not matter for thermal motion in the well, but a calculation that starts with nearly coincident ions could fall inside it. These figures are for (1) alone. The polarization term introduced below diverges faster than the Coulomb term; with it the maximum lies farther out and is much lower, so starting distances need more care.

The force constant is a much better source of $\rho$ than the separation energy. At fixed $r_e$ and $C$, equation (10) gives

$$\frac{\partial\ln D}{\partial\ln\rho}=-\frac{\rho/r_e}{1-\rho/r_e}=-0.13.$$

A 1% error in $D$ would thus become an error of about 7.5% in $\rho$. The reason is that most of $D$ is Coulomb energy, which does not contain $\rho$. The curvature, in contrast, is dominated by the repulsion.

To propagate errors in the data, write $\ln\rho=\ln r_e-\ln(2+\kappa)$. A relative change in $k$ changes $\kappa$ by the same relative amount, one in $r_e$ by three times as much, and one in $C$ by the opposite amount. Equation (5) also gives $\kappa/(2+\kappa)=1-2\rho/r_e$. Therefore

$$\frac{\partial\ln\rho}{\partial\ln k}=-\left(1-\frac{2\rho}{r_e}\right),\qquad
\frac{\partial\ln\rho}{\partial\ln C}=1-\frac{2\rho}{r_e}, \tag{11}$$

$$\frac{\partial\ln\rho}{\partial\ln r_e}=1-3\left(1-\frac{2\rho}{r_e}\right)=-2+\frac{6\rho}{r_e}. \tag{12}$$

In each derivative the other two inputs are held fixed. For the example the three values are $-0.765$, $+0.765$ and $-1.296$. A 5% error in $k$ gives 3.8% in $\rho$, and a 1% error in $r_e$ gives 1.3%. If the two are independent, their squares add and the combined error is about 4%.

These figures describe errors of the data within the model. To find the effect of a different attraction, replace $-C/r$ by a general function $U(r)$. Zero force now requires $(A/\rho)e^{-r_e/\rho}=U'(r_e)$, and the curvature is $k=U''(r_e)+U'(r_e)/\rho$. Thus

$$\rho=\frac{U'(r_e)}{k-U''(r_e)}, \tag{13}$$

provided that numerator and denominator are positive. The repulsion energy at the minimum is $\rho U'(r_e)$, so the separation energy becomes $-U(r_e)-\rho U'(r_e)$.

Suppose the added attraction is $-c_n/r^n$ with $c_n>0$. It adds $nc_n/r_e^{n+1}$ to the numerator of (13) and $n(n+1)c_n/r_e^{n+2}$ to the denominator. The ratio of these additions is $r_e/(n+1)$. When numerators and denominators of two positive fractions are added separately, the result lies between the fractions, so the new range lies between the old $\rho$ and $r_e/(n+1)$. At fixed $r_e$ and $k$, the added attraction raises the inferred range if $\rho<r_e/(n+1)$ and lowers it if $\rho>r_e/(n+1)$.

The first such term is the polarization of the anion by the cation. In atomic units a unit charge produces the field $F=1/r^2$ at the anion. The induced dipole $\alpha F$ gains $-\alpha F^2$ in the field and costs $\alpha F^2/2$ to create, leaving $-\alpha/(2r^4)$. With $\alpha$ as a polarizability volume in Å$^3$, the attraction and its derivatives are

$$U=-\frac{C}{r}-\frac{C\alpha}{2r^4},\qquad U'=\frac{C}{r^2}+\frac{2C\alpha}{r^5},\qquad U''=-\frac{2C}{r^3}-\frac{10C\alpha}{r^6}. \tag{14}$$

Here $n=4$, and $r_e/5=0.48$ Å exceeds the range found above, so $\rho$ must rise. A rough anion polarizability of 3 Å$^3$ gives $U'(r_e)=3.585$ eV/Å and $U''(r_e)=-4.344$ eV/Å$^2$, hence

$$\rho=\frac{3.585}{6.8+4.344}=0.322\ \text{Å}.$$

This is 14% above the result without polarization. The force that the repulsion must balance has grown by 43%, and the denominator of (13) by 25%. The separation energy rises to 5.50 eV. A free chloride ion is more polarizable than assumed here. Its value of roughly 5.5 Å$^3$ would raise the range to 0.34 Å, 22% above the result without polarization. The estimate treats the anion as a point dipole although the cation is close to its electron cloud, and it neglects the cation's own polarizability. It gives the direction and rough size of the effect within this model, not a correction to be applied with confidence.

Dispersion, $-C_6/r^6$, is much less important. A rough $C_6=7$ eV Å$^6$ increases the numerator of (13) by 3.7% and the denominator by 3.0%, so the two changes nearly cancel and $\rho$ rises by 0.6%.

Covalent bonding acts in the other direction if it is represented by a reduced charge. With $z=0.9$, $C$ is multiplied by 0.81, $\kappa$ becomes $6.53/0.81=8.06$, and

$$\rho=\frac{2.4}{10.06}=0.239\ \text{Å},$$

15% below the result for full charges. A weaker attraction needs a weaker balancing repulsion, which must fall off faster to produce the same stiffness. The sign belongs to this representation. If covalency is written instead as an added attraction $-b\,e^{-(r-r_e)/\lambda}$, the ratio of its additions to (13) is $\lambda$, and the range rises whenever $\lambda>\rho$; $b=0.3$ eV and $\lambda=0.5$ Å raise it by 9%. The reduced charge is a description of the region near $r_e$; inserting it in (10) would be wrong, since the separated ions carry whole charges.

The remaining question is whether the data are those the formula requires. A spectrum gives transition energies between levels, and a structural measurement on a hot gas gives an average distance. Neither is a property of the bottom of the well. The corrections depend on the higher derivatives. The model now supplies an estimate of these, which, like $\rho$, changes with the attraction chosen. Each differentiation of the exponential brings a factor $-1/\rho$, and (3) fixes its size, so

$$V'''(r_e)=\frac{6C}{r_e^4}-\frac{C}{\rho^2r_e^2},\qquad
V''''(r_e)=-\frac{24C}{r_e^5}+\frac{C}{\rho^3r_e^2}. \tag{15}$$

For the example these are $-28.96$ eV/Å$^3$ and $107.8$ eV/Å$^4$. The negative third derivative means that the well is steeper on the inside, so vibration lengthens the bond on average.

Let $x=r-r_e$ and let $\mu$ be the reduced mass. The harmonic frequency is $\omega=\sqrt{k/\mu}$. With rough masses of 23 u and 35 u, $\mu=13.88$ u and $\hbar\omega=0.04526$ eV. In a stationary state without rotation the mean force vanishes. Expanding $V'$ to second order in $x$ gives $k\langle x\rangle+\tfrac12V'''\langle x^2\rangle=0$. In the harmonic ground state half of the energy $\hbar\omega/2$ is potential energy, so $\langle x^2\rangle=s$ with $s=\hbar\omega/(2k)$. To leading order

$$\langle x\rangle_0=-\frac{V'''\hbar\omega}{4k^2}=0.0071\ \text{Å}. \tag{16}$$

The fundamental transition requires the shifts of the two lowest levels. Write $x=\sqrt s\,(a+a^\dagger)$, where $a^\dagger$ and $a$ raise and lower the harmonic states $|n\rangle$. The cubic term of the potential is $gx^3$ with $g=V'''/6$. It has no diagonal element, so it acts first in second order, through

$$(a+a^\dagger)^3|0\rangle=\sqrt6\,|3\rangle+3\,|1\rangle,$$
$$(a+a^\dagger)^3|1\rangle=\sqrt{24}\,|4\rangle+6\sqrt2\,|2\rangle+3\,|0\rangle.$$

Each squared coefficient is divided by the energy of the starting state minus that of the state reached. In units of $g^2s^3/(\hbar\omega)$ the ground level shifts by $-6/3-9=-11$ and the first excited level by $-24/3-72+9=-71$. The transition changes by $-60$ of these units. The quartic term $V''''x^4/24$ acts in first order. Since $(a+a^\dagger)^2|0\rangle=\sqrt2|2\rangle+|0\rangle$ and $(a+a^\dagger)^2|1\rangle=\sqrt6|3\rangle+3|1\rangle$, the mean values of $(a+a^\dagger)^4$ are the squared norms 3 and 15. Their difference is 12, and the fundamental is

$$E_1-E_0=\hbar\omega-\frac{5V'''^2s^3}{3\hbar\omega}+\frac{V''''s^2}{2}. \tag{17}$$

The cubic term lowers the transition and the quartic term raises it. Together they give $-0.00054$ eV, and diagonalizing the vibrational Hamiltonian on a grid gives the same value to these digits. The fundamental is 0.04472 eV. If it were taken for $\hbar\omega$, the inferred force constant would be

$$k_{\rm app}=6.8\left(\frac{0.04472}{0.04526}\right)^2=6.64\ \text{eV/Å}^2,$$

and $\rho$ would come out 1.8% too large. The harmonic frequency should be extracted from at least two vibrational intervals. Removing the shift (17) instead relies on the model's higher derivatives: with the polarization term of 3 Å$^3$ included and the repulsion refitted, the shift is $-0.00046$ eV rather than $-0.00054$ eV, and the error in $\rho$ is 1.3% rather than 1.8%.

For a hot gas the average includes rotation. In classical statistics the distance has probability proportional to $r^2e^{-V/k_BT}$, with the factor $r^2$ from the volume of a spherical shell. The distribution must be confined to the well, because it cannot be normalized over all distances. The factor $r^2$ acts as an added energy $-2k_BT\ln r$, whose outward force is $2k_BT/r$. Balance of the mean forces gives $k\langle x\rangle+\tfrac12V'''\langle x^2\rangle=2k_BT/r_e$ to leading order. With $\langle x^2\rangle=k_BT/k$,

$$\langle x\rangle_T=-\frac{V'''k_BT}{2k^2}+\frac{2k_BT}{k r_e}. \tag{18}$$

At a rough furnace temperature of 1000 K, $k_BT=0.0862$ eV. Vibration contributes 0.027 Å and rotation 0.011 Å, a total of 0.038 Å. Numerical integration of the classical distribution from 1.7 to 4.2 Å gives 0.041 Å, so the terms beyond leading order add about 9% to the shift. A thermal sum over quantum levels, found by diagonalization on the same interval for every fifth rotational quantum number up to 295, gives 0.042 Å. Using this hot mean length as $r_e$, at fixed $k$, would make $\rho$ 2.2% too small.

For sodium chloride described by rigid, fully charged ions, then, taking the fundamental for the harmonic frequency or the hot mean length for $r_e$ shifts the range by about 2% in each case, with opposite signs. The trial changes to this description shift the range by about 15%, or by more than 20% if the polarizability of the free anion is used. The values 0.32 and 0.24 Å come from two separate trial changes; they are not bounds, and their opposite signs do not guarantee that the real effects cancel. The result for this model with the rounded inputs is $\rho\approx0.28$ Å (the measured bond length, close to 2.36 Å, gives 0.288 Å at the same $k$), and the trial changes show that what it omits can alter even the first digit. Since the inferred $\rho$ changes with the attraction chosen, it is a parameter of the whole potential and not a property of the two ion clouds alone.

The energy shows a further limit. With a rough ionization energy of 5.1 eV for the metal and an electron affinity of 3.6 eV for the halogen, two neutral atoms lie 1.5 eV below the two ions. The model therefore gives $5.30-1.5=3.80$ eV for separation into atoms, while the measured size for sodium chloride is roughly 4.2 eV. Including polarization with 3 Å$^3$ gives 4.0 eV. The ionic curve reaches the energy of the neutral atoms where $C/r=1.5$ eV, at 9.6 Å. Beyond that distance the ground state is no longer ionic, and (1) does not describe it. Equation (5) uses only the curve near the minimum, far inside this distance. Its result still belongs to the model of rigid, fully charged ions, and for another halide the trial changes should be repeated with that molecule's own data.
